# Why CIS(D) fails when two coupled CIS roots nearly coincide: a program that tests the result

```python
"""CIS(D) near a degeneracy of two CIS roots, and its quasidegenerate repair.

Result under test: CIS(D) energies are diagonal elements of A + W in the
eigenbasis of A. Here A is the CIS matrix of two states and W the second-order
matrix. Their limits at a degeneracy of A depend on direction; the eigenvalues
of A + W have a single limit.
Model: dimers A and B, two sites and two electrons each; hopping t, on-site
repulsion U, site-energy offset; coupling g times the product of the dipole
fluctuations. A = mean + x sigma_z + y sigma_x, W = w0 + wz sigma_z + wx sigma_x.
All internal energies are in hartree; printed energies are in millihartree (mEh).
"""
from types import SimpleNamespace
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize_scalar

T_A, U_A, OFF_A = 0.100, 0.200, 0.020
U_B, OFF_B = 0.100, 0.020
G_SCAN = 0.001
O, V = slice(0, 4), slice(4, 8)


def dimer_orbitals(t, u, offset):
    """Self-consistent bonding and antibonding orbitals and HF dipole."""
    d = brentq(lambda z: z - offset + u * z / np.hypot(z, 2 * t),
               0, offset, xtol=1e-16)
    vec = np.linalg.eigh([[d / 2, -t], [-t, -d / 2]])[1]
    low = np.abs(vec[:, 0])
    high = np.array([low[1], -low[0]])
    return low, high, 2 * (low[0]**2 - low[1]**2)


def make_model(t_b, g):
    """Site Hamiltonian, orbitals and antisymmetrized integrals <pq||rs>."""
    la, ha, qa = dimer_orbitals(T_A, U_A, OFF_A)
    lb, hb, qb = dimer_orbitals(t_b, U_B, OFF_B)
    h4 = np.zeros((4, 4))
    h4[:2, :2] = [[OFF_A / 2, -T_A], [-T_A, -OFF_A / 2]]
    h4[2:, 2:] = [[OFF_B / 2, -t_b], [-t_b, -OFF_B / 2]]
    sa, sb = np.array([1., -1, 0, 0]), np.array([0., 0, 1, -1])
    h4 -= g * np.diag(qb * sa + qa * sb)
    h = np.kron(np.eye(2), h4)
    inter = g * (np.outer(sa, sb) + np.outer(sb, sa))
    v = np.kron(np.ones((2, 2)), inter)
    v += np.kron([[0, 1], [1, 0]], np.diag([U_A, U_A, U_B, U_B]))
    occ4, vir4 = np.zeros((4, 2)), np.zeros((4, 2))
    occ4[:2, 0], occ4[2:, 1] = la, lb
    vir4[:2, 0], vir4[2:, 1] = ha, hb
    c = np.hstack([np.kron(np.eye(2), occ4), np.kron(np.eye(2), vir4)])
    rho = np.einsum('xp,xr->xpr', c, c)
    coul = np.tensordot(np.tensordot(rho, v, axes=(0, 0)), rho, axes=(2, 0))
    coul = coul.transpose(0, 2, 1, 3)
    anti = coul - coul.transpose(0, 1, 3, 2)
    fock = c.T @ h @ c + np.einsum('piqi->pq', anti[:, O, :, O])
    mu_a, mu_b = 2 * la[0] * la[1], 2 * lb[0] * lb[1]
    return SimpleNamespace(h=h, v=v, c=c, anti=anti, fock=fock,
                           e=np.diag(fock).copy(), const=g * qa * qb,
                           mu_a=mu_a, mu_b=mu_b)


# Spin-adapted local single excitations, as arrays (occupied, virtual).
LOCAL = np.zeros((2, 4, 4))
LOCAL[0, 0, 0] = LOCAL[0, 2, 2] = 1 / np.sqrt(2)
LOCAL[1, 1, 1] = LOCAL[1, 3, 3] = 1 / np.sqrt(2)


def cis_matrix(m):
    a = m.anti[V, O, O, V].transpose(2, 0, 1, 3).reshape(16, 16)
    return a + np.diag((m.e[None, V] - m.e[O, None]).ravel())


def pair_matrices(t_b, g):
    """A and W on the local pair from spin-orbital tensor formulas."""
    m = make_model(t_b, g)
    e, q = m.e, m.anti
    d2 = (e[V][None, None, :, None] + e[V][None, None, None, :]
          - e[O][:, None, None, None] - e[O][None, :, None, None])
    oovv = q[O, O, V, V]
    t2 = -oovv / d2
    flat = LOCAL.reshape(2, 16)
    a = flat @ cis_matrix(m) @ flat.T
    images, connected = [], []
    for b in LOCAL:
        p = np.einsum('abcj,ic->ijab', q[V, V, V, O], b)
        p = p - p.transpose(1, 0, 2, 3)
        r = np.einsum('kbij,ka->ijab', q[O, V, O, O], b)
        r = r - r.transpose(0, 1, 3, 2)
        images.append(p - r)
        field = np.einsum('jkbc,jb->kc', oovv, b)
        part = np.einsum('kc,ikac->ia', field, t2)
        part -= 0.5 * np.einsum('ib,ab->ia', b,
                                np.einsum('jkbc,jkac->ab', oovv, t2))
        part -= 0.5 * np.einsum('ja,ij->ia', b,
                                np.einsum('jkbc,ikbc->ij', oovv, t2))
        connected.append(part)
    im = np.array(images).reshape(2, -1)
    res = np.linalg.inv(d2.reshape(-1, 1, 1) * np.eye(2) - a)
    right = np.einsum('mD,Dml->lD', im, res)
    dbl = 0.25 * im @ right.T
    tri = flat @ np.array(connected).reshape(2, 16).T
    return a, -0.5 * (dbl + dbl.T) + 0.5 * (tri + tri.T)


def curves(t_b, g):
    """CIS, CIS(D) in CIS order, repaired roots, off-diagonal element."""
    a, w = pair_matrices(t_b, g)
    cis, vec = np.linalg.eigh(a)
    wc = vec.T @ w @ vec
    return cis, cis + np.diag(wc), np.linalg.eigvalsh(a + w), wc[0, 1]


# Many-electron operators c_p^dagger c_q in the four-electron space.
def excitation_operators():
    z, low = np.diag([1., -1.]), np.array([[0., 1.], [0., 0.]])
    ann = []
    for p in range(8):
        op = np.eye(1)
        for k in range(8):
            op = np.kron(op, z if k < p else low if k == p else np.eye(2))
        ann.append(op)
    number = sum(np.diag(x.T @ x) for x in ann)
    keep = np.flatnonzero(np.isclose(number, 4))
    return np.array([[(x.T @ y)[np.ix_(keep, keep)] for y in ann]
                     for x in ann])


EX = excitation_operators()
NUM = np.array([np.diag(EX[p, p]) for p in range(8)])


def many_electron(m):
    """Hamiltonian, HF vector, excitation operators and singles."""
    ham = np.einsum('pq,pqMN->MN', m.h, EX)
    ham += np.diag(0.5 * np.sum(NUM * (m.v @ NUM), axis=0) + m.const)
    one = np.einsum('pq,pqMN->MN', m.c @ np.diag(m.e) @ m.c.T, EX)
    ref = np.linalg.eigh(one)[1][:, 0]
    half = np.tensordot(m.c[:, V].T, EX, axes=(1, 0))
    ops = np.tensordot(m.c[:, O].T, half, axes=(1, 1))
    singles = np.array([ops[i, a] @ ref
                        for i in range(4) for a in range(4)]).T
    return ham, ref, ops, singles


def explicit_cisd(t_b, g):
    """CIS roots and second-order matrix from explicit many-electron vectors."""
    m = make_model(t_b, g)
    ham, ref, ops, singles = many_electron(m)
    e0 = ref @ ham @ ref
    val, vec = np.linalg.eigh(singles.T @ ham @ singles - e0 * np.eye(16))
    weight = np.sum((LOCAL.reshape(2, 16) @ vec)**2, axis=0)
    pick = np.sort(np.argsort(weight)[-2:])
    omega, psi = val[pick], singles @ vec[:, pick]
    t2 = np.zeros_like(ham)
    second = np.zeros((2, 2))
    for i in range(4):
        for j in range(i + 1, 4):
            for a in range(4):
                for b in range(a + 1, 4):
                    op = ops[i, a] @ ops[j, b]
                    dbl = op @ ref
                    gap = m.e[4 + a] + m.e[4 + b] - m.e[i] - m.e[j]
                    t2 -= (dbl @ ham @ ref) / gap * op
                    u = dbl @ ham @ psi
                    inv = 1 / (gap - omega)
                    second -= 0.5 * np.outer(u, u) * (inv[:, None] + inv)
    tri = psi.T @ ham @ t2 @ psi
    emp2 = ref @ ham @ t2 @ ref
    return omega, second + 0.5 * (tri + tri.T) - emp2 * np.eye(2)


def full_ci(t_b, g):
    """Full-CI excitation energies of the two local-singlet-like states."""
    ham, ref, _, singles = many_electron(make_model(t_b, g))
    val, vec = np.linalg.eigh(ham)
    ground = np.argmax((ref @ vec)**2)
    local = singles @ LOCAL.reshape(2, 16).T
    pick = np.argsort(np.sum((local.T @ vec)**2, axis=0))[-2:]
    return np.sort(val[pick]) - val[ground]


def half_difference(matrix):
    return (matrix[0, 0] - matrix[1, 1]) / 2


# Reference is canonical HF, and the local pair is an exact CIS block.
m = make_model(0.13, 0.02)
assert np.max(np.abs(m.fock - np.diag(m.e))) < 1e-12
flat = LOCAL.reshape(2, 16)
image = flat @ cis_matrix(m)
assert np.max(np.abs(image - image @ flat.T @ flat)) < 1e-12
a, w = pair_matrices(0.13, 0.02)
assert abs(a[0, 1] - 2 * 0.02 * m.mu_a * m.mu_b) < 1e-12

# Tensor formulas against explicit vectors, including the off-diagonal element.
for t_b, g in ((0.13, 0.02), (0.121, -0.007)):
    a, w = pair_matrices(t_b, g)
    val, vec = np.linalg.eigh(a)
    wc = vec.T @ w @ vec
    omega, direct = explicit_cisd(t_b, g)
    assert np.allclose(val, omega, atol=1e-10)
    assert np.allclose(np.diag(wc), np.diag(direct), atol=1e-10)
    assert abs(abs(wc[0, 1]) - abs(direct[0, 1])) < 1e-10

# Locate the CIS degeneracy at zero coupling.
t_c = brentq(lambda t: half_difference(pair_matrices(t, 0)[0]),
             0.10, 0.15, xtol=1e-15)
a_c, w_c = pair_matrices(t_c, 0)
w0, wz = np.trace(w_c) / 2, half_difference(w_c)
mean = np.trace(a_c) / 2
m_c = make_model(t_c, 0)
assert wz > 0.002

# Without coupling the second-order matrix is diagonal: the harmless crossing.
for shift in (-0.01, 0, 0.01):
    assert abs(pair_matrices(t_c + shift, 0)[1][0, 1]) < 1e-12

# Limits along eight directions into the degeneracy.
step = 1e-5
dxdt = (half_difference(pair_matrices(t_c + step, 0)[0])
        - half_difference(pair_matrices(t_c - step, 0)[0])) / (2 * step)
radius, limits = 1e-6, {}
for deg in range(0, 360, 45):
    ang = np.deg2rad(deg)
    t_b = t_c + radius * np.cos(ang) / dxdt
    g = radius * np.sin(ang) / (2 * m_c.mu_a * m_c.mu_b)
    omega, direct = explicit_cisd(t_b, g)
    expected = w0 + np.array([-1, 1]) * wz * np.cos(ang)
    assert np.allclose(np.diag(direct), expected, atol=2e-6)
    repaired = np.linalg.eigvalsh(np.diag(omega) + direct)
    assert np.allclose(repaired, mean + w0 + np.array([-wz, wz]), atol=4e-6)
    limits[deg] = (omega + np.diag(direct), repaired)

# Slope of the lower root's correction at x = 0 grows as 1/|y|.
slopes = []
for g in (1e-3, 1e-4, 1e-5):
    y = pair_matrices(t_c, g)[0][0, 1]
    data = []
    for sign in (-1, 1):
        t_b = t_c + sign * 0.01 * y
        cis, cisd, _, _ = curves(t_b, g)
        data.append((half_difference(pair_matrices(t_b, g)[0]),
                     cisd[0] - cis[0]))
    slope = (data[1][1] - data[0][1]) / (data[1][0] - data[0][0])
    slopes.append((g, y, slope, -wz / y))
assert abs(slopes[-1][2] / slopes[-1][3] - 1) < 0.01

# False crossings at fixed coupling, against the circle with W held constant.
def cisd_gap(t_b):
    energy = curves(t_b, G_SCAN)[1]
    return energy[1] - energy[0]


middle = t_c + wz / 2
assert cisd_gap(t_c) > 0 > cisd_gap(middle) and cisd_gap(t_c + 0.02) > 0
false_t = [brentq(cisd_gap, t_c, middle),
           brentq(cisd_gap, middle, t_c + 0.02)]
false_x = [half_difference(pair_matrices(t, G_SCAN)[0]) for t in false_t]
a_g, w_g = pair_matrices(t_c, G_SCAN)
y_g, wx_g, wz_g = a_g[0, 1], w_g[0, 1], half_difference(w_g)
root = np.sqrt(wz_g**2 / 4 - y_g**2 - wx_g * y_g)
circle_x = [-wz_g / 2 + root, -wz_g / 2 - root]
assert np.allclose(false_x, circle_x, atol=5e-4)  # W varies along the path

# Avoided crossing of the repaired theory and of full CI.
def minimum_gap(energies):
    out = minimize_scalar(lambda t: np.diff(energies(t))[0],
                          bounds=(t_c, t_c + 0.02), method='bounded',
                          options={'xatol': 1e-9})
    return out.x, out.fun


qd_t, qd_gap = minimum_gap(lambda t: curves(t, G_SCAN)[2])
ci_t, ci_gap = minimum_gap(lambda t: full_ci(t, G_SCAN))
assert abs(qd_gap / (2 * abs(y_g + wx_g)) - 1) < 0.03
assert abs(qd_gap / ci_gap - 1) < 0.25

# Weak-coupling shift away from the degeneracy.
_, far_d, far_q, far_c = curves(t_c - 0.01, G_SCAN)
far_shift = far_q[1] - far_d[1]
far_estimate = far_c**2 / (far_d[1] - far_d[0])
assert abs(far_shift / far_estimate - 1) < 0.05

# Errors against full CI at coarse grid points, both sets sorted by energy.
err_d, err_q = 0.0, 0.0
for shift in np.linspace(-0.02, 0.02, 41):
    _, cisd, qd, _ = curves(t_c + shift, G_SCAN)
    exact = full_ci(t_c + shift, G_SCAN)
    err_d = max(err_d, np.max(np.abs(np.sort(cisd) - exact)))
    err_q = max(err_q, np.max(np.abs(qd - exact)))
assert err_q < err_d / 2

K = 1000
EV = physical_constants['Hartree energy in eV'][0]
print(f"Dimer A: t, U, offset = {K*T_A:.1f}, {K*U_A:.1f}, {K*OFF_A:.1f} mEh")
print(f"Dimer B: U, offset = {K*U_B:.1f}, {K*OFF_B:.1f} mEh")
print(f"CIS degeneracy: t_B = {K*t_c:.4f} mEh, g = 0 mEh")
print(f"CIS energy there = {K*mean:.4f} mEh")
print(f"Transition factors mu_A, mu_B = {m_c.mu_a:.5f}, {m_c.mu_b:.5f}")
print(f"Corrections W_AA, W_BB = {K*w_c[0,0]:.4f}, {K*w_c[1,1]:.4f} mEh")
print(f"w0, wz = {K*w0:.4f}, {K*wz:.4f} mEh")
print(f"Largest jump 2 wz = {2*K*wz:.4f} mEh = {2*EV*wz:.4f} eV")
print(f"dx/dt_B at degeneracy = {dxdt:.5f}")
print(f"Directional limits at |r| = {K*radius:.4f} mEh")
print("angle/deg; CIS(D) lower, upper; repaired lower, upper (mEh)")
for deg in (0, 45, 90, 135, 180):
    d, q = limits[deg]
    print(f"{deg:4d} {K*d[0]:9.4f} {K*d[1]:9.4f} {K*q[0]:9.4f} {K*q[1]:9.4f}")
print("Step: g/mEh, y/mEh, slope found, slope -wz/|y|")
for g, y, found, law in slopes:
    print(f"{K*g:7.3f} {K*y:9.5f} {found:10.3f} {law:10.3f}")
print(f"Scan at g = {K*G_SCAN:.3f} mEh; all columns in mEh")
print("t_B shift; CIS pair; CIS(D) pair; repaired pair; full-CI pair; |c|")
for shift in (-0.010, -0.004, -0.001, 0, 0.001, 0.004, 0.009, 0.014):
    cis, cisd, qd, off = curves(t_c + shift, G_SCAN)
    row = np.concatenate([cis, cisd, qd, full_ci(t_c + shift, G_SCAN)])
    print(f"{K*shift:5.1f} " + " ".join(f"{K*z:7.3f}" for z in row)
          + f" {K*abs(off):6.3f}")
print(f"At t_B shift 0: y, wx, wz = {K*y_g:.4f}, {K*wx_g:.4f}, {K*wz_g:.4f} mEh")
for k in range(2):
    print(f"False crossing {k+1}: t_B shift = {K*(false_t[k]-t_c):.4f} mEh")
    print(f"  x found, circle = {K*false_x[k]:.4f}, {K*circle_x[k]:.4f} mEh")
print(f"Repaired minimum: shift, gap = {K*(qd_t-t_c):.4f}, {K*qd_gap:.4f} mEh")
print(f"Estimate 2|y+wx| = {2*K*abs(y_g+wx_g):.4f} mEh")
print(f"Full-CI minimum: shift, gap = {K*(ci_t-t_c):.4f}, {K*ci_gap:.4f} mEh")
print(f"Shift -10 mEh: repair of upper root = {K*far_shift:.5f} mEh")
print(f"  estimate c^2/G = {K*far_estimate:.5f} mEh")
print("Largest grid-point error against full CI, t_B shifts -20 to 20 mEh:")
print(f"  CIS(D) = {K*err_d:.4f} mEh, repaired = {K*err_q:.4f} mEh")
print("tests ok")
```

Output:

```
Dimer A: t, U, offset = 100.0, 200.0, 20.0 mEh
Dimer B: U, offset = 100.0, 20.0 mEh
CIS degeneracy: t_B = 124.8776 mEh, g = 0 mEh
CIS energy there = 300.0005 mEh
Transition factors mu_A, mu_B = 0.99875, 0.99837
Corrections W_AA, W_BB = 22.8616, 4.6396 mEh
w0, wz = 13.7506, 9.1110 mEh
Largest jump 2 wz = 18.2221 mEh = 0.4958 eV
dx/dt_B at degeneracy = -1.00023
Directional limits at |r| = 0.0010 mEh
angle/deg; CIS(D) lower, upper; repaired lower, upper (mEh)
   0  304.6381  322.8621  304.6381  322.8621
  45  307.3071  320.1937  304.6386  322.8621
  90  313.7504  313.7517  304.6400  322.8621
 135  320.1934  307.3101  304.6414  322.8621
 180  322.8621  304.6420  304.6420  322.8621
Step: g/mEh, y/mEh, slope found, slope -wz/|y|
  1.000   1.99424     -4.550     -4.569
  0.100   0.19942    -45.668    -45.687
  0.010   0.01994   -456.829   -456.868
Scan at g = 1.000 mEh; all columns in mEh
t_B shift; CIS pair; CIS(D) pair; repaired pair; full-CI pair; |c|
-10.0 279.798 300.197 285.096 322.745 284.937 322.904 284.884 322.023  2.455
 -4.0 291.529 300.470 297.567 322.065 296.707 322.924 296.657 322.046  4.668
 -1.0 296.769 301.231 307.086 318.447 302.590 322.944 302.540 322.068  8.444
  0.0 298.006 301.995 312.457 315.044 304.548 322.953 304.498 322.078  9.111
  1.0 298.770 303.232 317.220 312.250 306.505 322.964 306.454 322.091  7.845
  4.0 299.531 308.472 321.737 313.639 312.354 323.022 312.294 322.161  3.473
  9.0 299.782 318.222 322.572 322.657 321.282 323.947 320.804 323.507  1.332
 14.0 299.859 328.146 322.722 332.368 322.679 332.411 321.804 332.371  0.643
At t_B shift 0: y, wx, wz = 1.9942, -0.7003, 9.1107 mEh
False crossing 1: t_B shift = 0.2925 mEh
  x found, circle = -0.2926, -0.2926 mEh
False crossing 2: t_B shift = 8.9542 mEh
  x found, circle = -8.9558, -8.8181 mEh
Repaired minimum: shift, gap = 9.2481, 2.6201 mEh
Estimate 2|y+wx| = 2.5879 mEh
Full-CI minimum: shift, gap = 8.8181, 2.6788 mEh
Shift -10 mEh: repair of upper root = 0.15940 mEh
  estimate c^2/G = 0.16008 mEh
Largest grid-point error against full CI, t_B shifts -20 to 20 mEh:
  CIS(D) = 7.9586 mEh, repaired = 0.8835 mEh
tests ok
```
